# The Odd Pi Orbital of an Amidinate Ligand

**Setting.** An amidinate ligand holds a metal atom through two nitrogen atoms joined by one carbon. Perpendicular to the N–C–N plane, each of these atoms carries one p orbital, and the three p orbitals form the pi system. We label them \(N_1\), \(C\), \(N_2\), choose their positive lobes on the same side of the plane, and take them first as orthonormal. In this order the one-electron Hamiltonian is

\[
H=\begin{pmatrix} a_N & b & b'\\ b & a_C & b\\ b' & b & a_N\end{pmatrix},\qquad b<0 .
\]

Here \(a_N\) and \(a_C\) are site energies, \(b\) is the coupling of carbon to each nitrogen, and \(b'\) is the direct coupling between the nitrogens. The free ligand is an anion with four pi electrons: one from each atom and one from the negative charge.

The numerical example has round parameters in the rough regime of such a ligand: \(a_N=0\), \(a_C=2\) eV, \(b=-2.5\) eV, C–N length 0.133 nm, N–C–N angle 115°, temperature 450 K. At first \(b'=0\). It is a model, not a calculation of a particular molecule.

**(a) What does the mirror that exchanges the nitrogens imply for the pi orbitals?**

*Solution.* This mirror plane contains the carbon atom and the axis of its p orbital. Reflection therefore leaves \(C\) unchanged, sign included, and exchanges \(N_1\) with \(N_2\):

\[
M=\begin{pmatrix}0&0&1\\0&1&0\\1&0&0\end{pmatrix}.
\]

Multiplying \(H\) by \(M\) from the left exchanges its outer rows; multiplying from the right exchanges its outer columns. Both give

\[
MH=HM=\begin{pmatrix} b' & b & a_N\\ b & a_C & b\\ a_N & b & b'\end{pmatrix}.
\]

Since \(M\) and \(H\) commute and \(M^2=1\), the eigenvectors of \(H\) can be chosen even (\(Mc=c\)) or odd (\(Mc=-c\)). For an odd vector,

\[
(c_3,c_C,c_1)=-(c_1,c_C,c_3).
\]

The middle component says \(c_C=-c_C\), so \(c_C=0\). The outer ones say \(c_3=-c_1\). One normalized vector remains, up to its sign:

\[
\psi_0=\frac{N_1-N_2}{\sqrt2}.
\]

The odd space has one dimension, so \(\psi_0\) must be an eigenvector. Acting with \(H\) gives its energy:

\[
H\,\frac{1}{\sqrt2}\begin{pmatrix}1\\0\\-1\end{pmatrix}
=\frac{1}{\sqrt2}\begin{pmatrix}a_N-b'\\ b-b\\ b'-a_N\end{pmatrix}
\quad\Rightarrow\quad E_0=a_N-b'.
\]

The two couplings to carbon cancel, and \(a_C\) multiplies a zero. The node thus holds for every \(a_C\). The energy is a separate matter: it equals that of an isolated nitrogen orbital if \(b'=0\), and symmetry does not require \(b'=0\).

The node does not depend on the small basis. An odd function obeys \(\psi(-x)=-\psi(x)\), with \(x\) measured from the mirror plane, so it vanishes on the whole plane. In a larger basis carbon functions that are themselves odd, such as a suitable d function, may enter; the carbon p-pi function may not.

**(b) Find the other two levels. When does the odd level lie between them?**

*Solution.* The even space is spanned by \(s=(N_1+N_2)/\sqrt2\) and \(C\). The matrix elements are

\[
\langle s|H|s\rangle=\tfrac12(2a_N+2b')=a_N+b',\qquad
\langle s|H|C\rangle=\frac{2b}{\sqrt2}=\sqrt2\,b .
\]

The even levels are the roots of

\[
p(E)=(a_N+b'-E)(a_C-E)-2b^2=0 .
\]

With \(D=a_C-a_N-b'\), the discriminant is \((a_N+b'+a_C)^2-4(a_N+b')a_C+8b^2=D^2+8b^2\). Writing \(R=\sqrt{D^2+8b^2}\),

\[
E_\pm=\tfrac12(a_N+b'+a_C)\pm\tfrac12R .
\]

Because \(p(E)=(E-E_+)(E-E_-)\), the odd level lies between the roots precisely when \(p(E_0)<0\). Inserting \(E_0=a_N-b'\),

\[
p(E_0)=2b'(a_C-a_N+b')-2b^2 ,
\]

so the condition is

\[
b^2>b'(a_C-a_N+b').
\]

For \(b'=0\) and \(b\neq0\) it holds whatever \(a_C\) is. If the two sides are equal, the odd level coincides with an even one. Any mixture of the two is then also an eigenvector, and the node belongs to the choice of orbitals that respects the mirror.

In the example \(D=2\) eV and \(R=\sqrt{4+50}=7.348\) eV, so

\[
E_\pm=1\pm3.674\ \text{eV}:\qquad -2.674,\quad 0,\quad 4.674\ \text{eV}.
\]

Four electrons fill the lowest orbital and \(\psi_0\), which is therefore the highest occupied pi orbital.

**(c) In what sense is \(\psi_0\) nonbonding, and where do the carbon electrons reside?**

*Solution.* For a normalized real eigenvector \(c\), the derivative of its energy with respect to a parameter \(\lambda\) is \(c^T(\partial H/\partial\lambda)c\). The terms from the change of \(c\) add up to \(E\,\partial(c^Tc)/\partial\lambda=0\). Hence

\[
\frac{\partial E}{\partial a_C}=c_C^2,\qquad
\frac{\partial E}{\partial b}=2c_C(c_1+c_3).
\]

Both vanish for \(\psi_0\). Its energy does not respond to the carbon site or to the strength of the C–N coupling, and it adds nothing to the C–N bond order. This is the sense of "nonbonding" that symmetry secures. Between the nitrogens \(\psi_0\) has opposite signs, so a negative \(b'\) raises it: it is then weakly N–N antibonding.

The same derivatives give the carbon weight \(w\) of the lowest orbital. Since \(\partial R/\partial a_C=D/R\),

\[
w=\frac{\partial E_-}{\partial a_C}=\frac12\left(1-\frac{D}{R}\right).
\]

Since \(\partial R/\partial b=8b/R\), we have \(\partial E_-/\partial b=-4b/R\). For an even orbital \(c_1=c_3\), so this derivative is also \(4c_1c_C\), and \(c_1c_C=|b|/R\). Two electrons in the lowest orbital then give the C–N bond order

\[
P_{NC}=2c_1c_C=\frac{2|b|}{R}.
\]

The density-matrix element between the nitrogens receives \(2c_1^2=1-w\) from the lowest orbital and \(2\cdot\frac{1}{\sqrt2}\cdot\left(-\frac{1}{\sqrt2}\right)=-1\) from \(\psi_0\). The sum is

\[
P_{NN'}=-w .
\]

In the example

\[
w=\tfrac12\left(1-\frac{2}{7.348}\right)=0.364,\qquad P_{NC}=\frac{5}{7.348}=0.680 .
\]

The carbon pi population is \(2w=0.728\). If one electron is removed from \(\psi_0\) with the orbitals held fixed, neither this population nor \(P_{NC}\) changes: the charge is taken from the nitrogens.

Varying \(a_C\) at fixed \(b=-2.5\) eV and \(b'=0\) shows what the carbon site energy does control:

| \(a_C\) (eV) | levels (eV) | carbon weights |
|---|---|---|
| −6 | −7.637, 0, 1.637 | 0.823, 0, 0.177 |
| 0 | −3.536, 0, 3.536 | 0.500, 0, 0.500 |
| 6 | −1.637, 0, 7.637 | 0.177, 0, 0.823 |

Carbon character passes from the lowest to the highest orbital, and the middle one takes no part. For \(D\gg|b|\), the expansion \(R\approx D+4b^2/D\) gives

\[
E_-\approx a_N+b'-\frac{2b^2}{D},\qquad w\approx\frac{2b^2}{D^2}.
\]

Carbon then drops out of the occupied orbitals. With \(b'=0\) the two occupied levels approach each other, since the nitrogens interact through carbon alone and that path weakens as \(1/D\).

**(d) Is the mirror necessary for the node?**

*Solution.* Let the nitrogens have energies \(a_1,a_3\) and nonzero couplings \(b_1,b_2\) to carbon. Suppose an eigenvector has \(c_C=0\). The carbon row of \(Hc=Ec\) reads \(b_1c_1+b_2c_3=0\), so \(c\propto(b_2,0,-b_1)\). The other two rows become

\[
a_1b_2-b'b_1=Eb_2,\qquad b'b_2-a_3b_1=-Eb_1 .
\]

Dividing by \(b_2\) and by \(-b_1\) gives two expressions for the energy,

\[
E=a_1-b'\frac{b_1}{b_2}=a_3-b'\frac{b_2}{b_1},
\]

which agree if and only if

\[
a_1-a_3=b'\left(\frac{b_1}{b_2}-\frac{b_2}{b_1}\right).
\]

The mirror satisfies this condition, but so do other cases. For \(b'=0\), equal nitrogen energies suffice even when the bonds differ; the amplitudes on the nitrogens are then unequal.

An antisymmetric vibration is such a case. Let carbon move by \(x\) along the N–N direction relative to the nitrogens, with a chosen quantum \(\hbar\omega=0.18\) eV. As a simplification, the nitrogens keep their distance and the line joining them does not turn. For a harmonic mode the reduced mass is then \(\mu=2m_Nm_C/(2m_N+m_C)\), where \(m_N\) and \(m_C\) are the atomic masses, and

\[
\langle x^2\rangle=\frac{\hbar}{2\mu\omega}\coth\frac{\hbar\omega}{2k_BT}.
\]

At 450 K the root-mean-square shift is 0.00375 nm, zero-point motion included. One bond lengthens and the other shortens by \(0.00375\sin57.5^\circ=0.0032\) nm. With the coupling taken proportional to the overlap of the p orbitals, the two couplings become −2.355 and −2.652 eV. For \(b'=0\) and equal site energies the node survives this distortion. With the \(b'\) estimated in part (f), the carbon weight is 0.0047 percent. This figure assumes fixed, equal site energies; with electron repulsion, as in part (g), the distortion also makes the nitrogen site energies unequal, and the weight is larger, though still small.

**(e) How much carbon character appears if the nitrogens differ in energy?**

*Solution.* Let their energies be \(a_N+d\) and \(a_N-d\), with equal bonds. The perturbation turns the odd orbital into the even one, \(V\psi_0=d\,s\), so \(\langle\psi_0|V|\psi_0\rangle=0\) and the energy is unchanged to first order. Write the perturbed orbital as \(\psi_0+\xi s+\eta C\), with \(\xi,\eta\) of order \(d\), and put \(G=a_C-E_0=a_C-a_N+b'\). Since \(a_N+b'-E_0=2b'\), the first-order equations along \(s\) and \(C\) are

\[
2b'\xi+\sqrt2\,b\,\eta=-d,\qquad \sqrt2\,b\,\xi+G\eta=0 .
\]

The second gives \(\xi=-G\eta/(\sqrt2\,b)\). Inserting this in the first,

\[
\eta\,\frac{2b^2-2b'G}{\sqrt2\,b}=-d
\quad\Rightarrow\quad
c_C=\eta=\frac{d\,b}{\sqrt2\,(b'G-b^2)} .
\]

For \(b'=0\) this is \(c_C=-d/(\sqrt2\,b)\), again free of \(a_C\). The reason is visible in the first equation: without \(b'\), the carbon amplitude alone must balance the term \(d\). The site energy \(a_C\) then enters \(\xi\), the unequal sharing between the nitrogens. The formula requires both \(\eta\) and \(\xi=Gd/[2(b^2-b'G)]\) to be small. It fails near \(b^2=b'G\), the degeneracy found in part (b), where a small asymmetry mixes the orbitals strongly. For \(b'=0\) it also fails once \(|G|d\) becomes comparable to \(2b^2\), because an even level then lies close to the odd one.

For \(d=0.25\) eV and \(b'=0\) the formula gives \(0.25/(1.414\times2.5)=0.0707\). Diagonalization gives 0.0704, a carbon weight of 0.5 percent. An energy difference of 0.5 eV between the nitrogens therefore leaves the node nearly intact.

**(f) How do N–N coupling, overlap, substituents and a metal orbital change the result?**

*Solution.* *N–N coupling.* The nitrogens are \(2\times0.133\sin57.5^\circ=0.2243\) nm apart. Slater 2p orbitals with exponents 1.625 (C) and 1.950 (N) per bohr have pi overlaps \(S_{CN}=0.2182\) and \(S_{NN}=0.0191\). If coupling is proportional to overlap, which is an estimate,

\[
b'=-2.5\times\frac{0.0191}{0.2182}=-0.219\ \text{eV}.
\]

The odd level rises from 0 to 0.219 eV, and the even levels become −2.815 and 4.596 eV.

*Overlap.* If the orbitals are not orthogonal, the equation is \(Hc=ESc\). The overlap matrix \(S\) has the same mirror symmetry, so the argument of part (a) and the node remain. We measure energies from \(a_N\) and take \(b\) and \(b'\) as the couplings at this zero, that is, as elements of \(H-a_NS\); holding them fixed at another zero would give other levels. The odd vector gives

\[
E_0=\frac{c^THc}{c^TSc}=\frac{-b'}{1-S_{NN}}=\frac{0.219}{0.981}=0.223\ \text{eV}.
\]

The even levels, which feel the larger \(S_{CN}\), move much more, to −2.158 and 6.489 eV.

*Substituent on carbon.* A pi orbital on the mirror plane that is even under the mirror and couples to carbon alone cannot mix with \(\psi_0\). The odd level stays where it was.

*Substituents on nitrogen.* Let each nitrogen couple by \(t=-1.5\) eV to a filled orbital at \(e=-4\) eV. The odd combination of these two orbitals couples to \(\psi_0\) by \(t\). With \(b'=0\), the upper root of the \(2\times2\) problem is

\[
E=\frac e2+\sqrt{\frac{e^2}{4}+t^2}=-2+\sqrt{4+2.25}=0.500\ \text{eV}.
\]

*Metal.* Let a metal atom on the mirror plane offer an odd orbital at 3 eV, coupled by \(+0.6\) and \(-0.6\) eV to the two nitrogens. Its coupling to \(\psi_0\) is \((0.6+0.6)/\sqrt2=0.6\sqrt2\) eV, and the lower root is

\[
E=1.5-\sqrt{2.25+0.72}=-0.223\ \text{eV}.
\]

In the last two cases there is more than one odd orbital, but the carbon p orbital is even and is absent from each of them. The energy shifts; the node does not.

**(g) Does electron repulsion preserve the node and the energy?**

*Solution.* We use the Pariser–Parr–Pople model in closed-shell mean field. Repulsion acts between site densities, with strength \(U_i\) on a site and \(\gamma_{ij}\) between sites. With density matrix \(P\) and core charge 1 on each atom,

\[
F_{ij}=h_{ij}-\tfrac12P_{ij}\gamma_{ij}\quad(i\ne j),
\]
\[
F_{ii}=W_i+\tfrac12P_{ii}U_i+\sum_{j\ne i}(P_{jj}-1)\gamma_{ij}.
\]

Here \(h_{ij}\) are the bare couplings \(b\) and \(b'\), and \(W_i\) the bare site energies. The factor \(\tfrac12\) in \(F_{ii}\) is the Coulomb term \(P_{ii}U_i\) less the exchange term \(\tfrac12P_{ii}U_i\).

If \(P\) is mirror-symmetric, so is \(F\), and part (a) applies with \(F\) in place of \(H\): the node remains, and

\[
E_0=F_{NN}-F_{NN'},\qquad F_{NN'}=b'-\tfrac12P_{NN'}\gamma_{NN'} .
\]

With the lowest even orbital and \(\psi_0\) filled, part (c) gives \(P_{NN'}=-w\), where \(w\) now belongs to the self-consistent orbital. Exchange thus adds \(+\tfrac12w\gamma_{NN'}\) to the coupling, opposite in sign to a negative \(b'\), and lowers \(\psi_0\).

We take \(U_N=12\) eV, \(U_C=11\) eV, \(W_N=-3\) eV, \(W_C=0\), the same \(b\) and the estimated \(b'\). The Ohno form is \(\gamma_{ij}=k/\sqrt{r_{ij}^2+\rho_{ij}^2}\), with \(r_{ij}\) the distance, \(k=e^2/4\pi\varepsilon_0\) and \(\rho_{ij}=2k/(U_i+U_j)\). It gives \(\gamma_{NN'}=5.66\) eV. The self-consistent \(P_{NN'}\) is −0.325, so

\[
F_{NN'}=-0.219+0.919=0.70\ \text{eV}.
\]

The odd level lies 0.70 eV below the self-consistent nitrogen site energy, whereas \(b'\) alone would put it 0.22 eV above. The energetic sense of "nonbonding" is therefore the fragile one. These bare parameters lead to a site difference \(F_{CC}-F_{NN}\) of 6.1 eV, not the 2 eV used earlier, so the levels of the two models should not be compared one by one.

Symmetry of \(P\) was an assumption, and a mean field can break it. As a test, the iteration was started with nitrogen populations differing by 1.172; it converged to a difference below \(10^{-8}\), with the node restored. This supports the symmetric solution for these parameters but does not exclude others. Correlation beyond mean field is left out.

**The model beside real precursors.** Metal amidinates, for example with alkyl groups on the nitrogens, serve as precursors in atomic layer deposition. The bond length and angle used here are roughly those of a chelating amidinate, and 450 K is a plausible deposition temperature; the couplings and site energies are unfitted model values, and effective values for a real ligand depend on the method and can differ from them by an eV or more. Real ligands can break the assumed symmetry through unequal nitrogen groups or binding through one nitrogen, and in the example with \(b'=0\) a site difference of 0.5 eV brings 0.5 percent of carbon weight into \(\psi_0\). Twisting out of the plane mixes in the in-plane orbitals, including the nitrogen lone pairs, and is not covered. The model leaves out those lone pairs, so it cannot say whether the highest occupied pi orbital is also the highest occupied orbital of the ligand. Thermal population of the upper pi level is negligible by this model's measure: the gap of 4.674 eV is about 121 times \(k_BT\).

For ligand design, the planar symmetric one-electron model with fixed site energies and couplings gives a simple rule: pi conjugation with a substituent that couples to carbon alone leaves the energy of \(\psi_0\) unchanged, while groups on nitrogen shift it, here by 0.5 eV. Electron repulsion limits this rule. A carbon substituent can change the nitrogen site energies electrostatically, and by changing \(P_{NN'}\) it also changes the exchange coupling of part (g). Both effects can move the level, and for a strongly electron-withdrawing group on carbon the electrostatic shift can be as large as that caused by groups on nitrogen. Still, a substituent that preserves the mirror symmetry of the mean field preserves the node. The numerical output below lists the remaining values.

## Computed values

```
N site energy 0.0 eV, C site energy 2.0 eV
C-N coupling b -2.5 eV
C-N length 0.133 nm, N-C-N angle 115 degrees
temperature 450 K
levels (eV): -2.674 0.000 4.674
carbon weights: 0.364 0.000 0.636
carbon pi population, 4 electrons: 0.728
C-N pi bond order, 4 electrons: 0.680
N-N density-matrix element: -0.364
dE/da_C of the three levels: 0.364 0.000 0.636
scan: a_C (eV) | levels (eV) | carbon weights
  -6.0 | -7.637 0.000 1.637 | 0.823 0.000 0.177
  -2.0 | -4.674 0.000 2.674 | 0.636 0.000 0.364
  0.0 | -3.536 0.000 3.536 | 0.500 0.000 0.500
  2.0 | -2.674 0.000 4.674 | 0.364 0.000 0.636
  6.0 | -1.637 0.000 7.637 | 0.177 0.000 0.823
Slater exponents C 1.625, N 1.950 per bohr
N-N distance 0.2243 nm
overlaps C-N 0.2182, N-N 0.0191
estimated N-N coupling -0.219 eV
levels with N-N coupling (eV): -2.815 0.219 4.596
levels with N-N coupling and overlap (eV): -2.158 0.223 6.489
nitrogen site energies +/- 0.25 eV:
  carbon amplitude 0.0704, first-order law 0.0707
  carbon weight 0.495 percent
vibration quantum 0.18 eV, rms shift of C 0.00375 nm
  bond change 0.00317 nm, couplings -2.355 and -2.652 eV
  carbon weight with N-N coupling 0.0047 percent
substituent orbital -4.0 eV, coupling -1.5 eV:
  odd level with one on each N 0.500 eV
metal orbital 3.0 eV, coupling +/- 0.6 eV:
  odd level -0.223 eV
gap above odd level 4.674 eV, kT 0.0388 eV, ratio 121
repulsion model: U_N 12 eV, U_C 11 eV, bare N site -3 eV, bare C site 0 eV
  repulsion C-N 7.88 eV, N-N 5.66 eV
  N population difference at start 1.172, at end below 1e-8: True
  N-N density-matrix element -0.325
  exchange part of N-N coupling 0.919 eV
  total N-N coupling 0.701 eV
  odd level minus N site energy -0.701 eV
  C minus N self-consistent site energy 6.107 eV
```
